# How a silica and hafnia stack divides an applied voltage: test program

```python
# Result under test: two insulating layers in series share a voltage as
#   V1/V = (t1/eps1) / (t1/eps1 + t2/eps2),
# so 7 angstrom of silica takes 64 percent beside 20 angstrom of hafnia.
# t: thickness (angstrom), eps: relative permittivity, layer 1 is silica.
# Energies U (eV) are those of a positive elementary charge; F = -dU/dz.
# k = e^2/(4 pi eps0) in eV angstrom (equal to 1 in atomic units).
# s: fixed free charge per area at the interface (e/angstrom^2).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

k = const.e / (4 * np.pi * const.epsilon_0) / const.angstrom
V = 1.0
t1, t2 = 7.0, 20.0
eps1, eps2 = 3.9, 20.0
s_example = 1.0e-4


def plane_field_factor(height):
    """Coulomb field above a plane of unit charge density, with k = 1."""
    def ring(r):
        return 2 * np.pi * r * height / (r * r + height * height) ** 1.5
    return quad(ring, 0, np.inf)[0]


plane_factor = plane_field_factor(1.0)
assert abs(plane_factor - 2 * np.pi) < 1e-6
assert abs(plane_field_factor(3.0) - 2 * np.pi) < 1e-6


def solve_charged_planes(thick, eps, s):
    """Free and bound planes in vacuum; returns plate charge, P, F."""
    places = np.array([0.0, thick[0], thick[0] + thick[1]])
    middles = np.array([thick[0] / 2, thick[0] + thick[1] / 2])
    chi = (np.array(eps) - 1) / (4 * np.pi)

    def fields(x, fixed):
        plate, p1, p2 = x
        planes = np.array([plate - p1, p1 - p2 + fixed,
                           p2 - plate - fixed])
        signs = np.sign(middles[:, None] - places[None, :])
        return k * plane_factor * signs @ planes

    def residual(x):
        f = fields(x, s)
        return np.array([k * x[1] - chi[0] * f[0],
                         k * x[2] - chi[1] * f[1],
                         f @ np.array(thick) - V])

    offset = residual(np.zeros(3))
    matrix = np.column_stack([residual(u) - offset for u in np.eye(3)])
    x = np.linalg.solve(matrix, -offset)
    return x[0], x[1:], fields(x, s)


def solve_poisson(s, cells_per_angstrom=10):
    """Linear finite elements for -(eps U')' = 4 pi k rho."""
    n1 = int(round(t1 * cells_per_angstrom))
    n = n1 + int(round(t2 * cells_per_angstrom))
    h = 1.0 / cells_per_angstrom
    matrix = np.zeros((n + 1, n + 1))
    source = np.zeros(n + 1)
    for i in range(n):
        stiff = (eps1 if i < n1 else eps2) / h
        matrix[i:i + 2, i:i + 2] += stiff * np.array([[1, -1], [-1, 1]])
    source[n1] = 4 * np.pi * k * s
    for node, value in ((0, V), (n, 0.0)):
        matrix[node] = 0.0
        matrix[node, node] = 1.0
        source[node] = value
    return np.arange(n + 1) * h, np.linalg.solve(matrix, source), n1


# Derived formulas
a1, a2 = t1 / eps1, t2 / eps2
share = a1 / (a1 + a2)
V1, V2 = share * V, (1 - share) * V
D = V / (a1 + a2)
F1, F2 = D / eps1, D / eps2
plate_charge = D / (4 * np.pi * k)
bound_charge = plate_charge * (1 / eps2 - 1 / eps1)
eot = t1 + t2 * eps1 / eps2
shift = -4 * np.pi * k * s_example * a1 * a2 / (a1 + a2)

# Charged planes in vacuum against the formulas
plate_num, P_num, F_num = solve_charged_planes((t1, t2), (eps1, eps2), 0.0)
assert abs(F_num[0] * t1 - V1) < 1e-6
assert abs(F_num[1] * t2 - V2) < 1e-6
assert abs(F_num[0] / F_num[1] - eps2 / eps1) < 1e-5
assert abs(plate_num / plate_charge - 1) < 1e-5
assert abs((P_num[0] - P_num[1]) / bound_charge - 1) < 1e-5
F_fixed = solve_charged_planes((t1, t2), (eps1, eps2), s_example)[2]
assert abs(F_fixed[0] * t1 - (V1 + shift)) < 1e-6

# Grid solution of the Poisson equation against the formulas
z, U, n1 = solve_poisson(0.0)
straight = np.interp(z, [0, t1, t1 + t2], [V, V - V1, 0])
assert np.max(np.abs(U - straight)) < 1e-8
z, U_fixed, n1 = solve_poisson(s_example)
assert abs((V - U_fixed[n1]) - (V1 + shift)) < 1e-8

# An all-silica film of the equivalent thickness holds the same charge
film_charge = solve_charged_planes((t1, eot - t1), (eps1, eps1), 0.0)[0]
assert abs(film_charge / plate_num - 1) < 1e-6
assert abs(F_num[0] * t1 / V - t1 / eot) < 1e-6

# The stated percentage
assert round(100 * F_num[0] * t1 / V) == 64

print(f"total drop across both layers: {V:.3f} eV")
print(f"silica thickness t1: {t1:.1f} angstrom")
print(f"hafnia thickness t2: {t2:.1f} angstrom")
print(f"silica relative permittivity: {eps1:.1f} (no unit)")
print(f"hafnia relative permittivity: {eps2:.1f} (no unit)")
print(f"constant k = e^2/(4 pi eps0): {k:.4f} eV angstrom")
print(f"silica t1/eps1: {a1:.4f} angstrom")
print(f"hafnia t2/eps2: {a2:.4f} angstrom")
print(f"sum of t/eps: {a1 + a2:.4f} angstrom")
print(f"silica share of thickness: {100 * t1 / (t1 + t2):.1f} percent")
print(f"silica share of voltage: {100 * share:.1f} percent")
print(f"hafnia share of voltage: {100 * (1 - share):.1f} percent")
print(f"silica drop, formula: {V1:.4f} eV")
print(f"silica drop, charged planes: {F_num[0] * t1:.4f} eV")
print(f"silica drop, Poisson grid: {V - U[n1]:.4f} eV")
print(f"hafnia drop: {V2:.4f} eV")
silica_volts = V1 * const.electron_volt / const.e
print(f"silica drop converted: {silica_volts:.3f} V")
print(f"D = eps F, same in both layers: {D:.4f} eV/angstrom")
print(f"silica field F1: {F1:.5f} eV/angstrom")
print(f"hafnia field F2: {F2:.5f} eV/angstrom")
print(f"field ratio F1/F2: {F1 / F2:.3f} (no unit)")
print(f"plate charge: {plate_charge:.6f} e/angstrom^2")
print(f"interface bound charge: {bound_charge:.6f} e/angstrom^2")
print(f"equivalent silica thickness: {eot:.2f} angstrom")
eot_nm = eot * const.angstrom / const.nano
print(f"equivalent thickness converted: {eot_nm:.3f} nm")
print(f"chosen fixed interface charge: {s_example:.6f} e/angstrom^2")
print(f"change of silica drop by it: {shift:.4f} eV")
print(f"silica drop with it: {V1 + shift:.4f} eV")
print("tests ok")
```

Running it gives:

```
total drop across both layers: 1.000 eV
silica thickness t1: 7.0 angstrom
hafnia thickness t2: 20.0 angstrom
silica relative permittivity: 3.9 (no unit)
hafnia relative permittivity: 20.0 (no unit)
constant k = e^2/(4 pi eps0): 14.3996 eV angstrom
silica t1/eps1: 1.7949 angstrom
hafnia t2/eps2: 1.0000 angstrom
sum of t/eps: 2.7949 angstrom
silica share of thickness: 25.9 percent
silica share of voltage: 64.2 percent
hafnia share of voltage: 35.8 percent
silica drop, formula: 0.6422 eV
silica drop, charged planes: 0.6422 eV
silica drop, Poisson grid: 0.6422 eV
hafnia drop: 0.3578 eV
silica drop converted: 0.642 V
D = eps F, same in both layers: 0.3578 eV/angstrom
silica field F1: 0.09174 eV/angstrom
hafnia field F2: 0.01789 eV/angstrom
field ratio F1/F2: 5.128 (no unit)
plate charge: 0.001977 e/angstrom^2
interface bound charge: -0.000408 e/angstrom^2
equivalent silica thickness: 10.90 angstrom
equivalent thickness converted: 1.090 nm
chosen fixed interface charge: 0.000100 e/angstrom^2
change of silica drop by it: -0.0116 eV
silica drop with it: 0.6306 eV
tests ok
```
